Imaginary-time projection and the convergence of the mixed energy

**1. Two estimates from one state**

Two electrons of opposite spin sit on two sites. They hop with amplitude t and pay an energy U = 3t when they share a site. The ground-state energy is −t. Start from the state N, with the up electron on site 1 and the down electron on site 2, and apply exp(−βH) with β = 2/t. The resulting state still has 2.2 % of its weight outside the ground state.

Now estimate the energy from this state in two ways. With N itself as the trial state on the left, the estimate is −0.855t, an error of 0.145t. With B on the left, where both electrons occupy the bonding orbital, the estimate is −1.00004t, an error of about 0.00004t in magnitude. The propagated state is the same in both, so the difference must come from the trial state. To explain it we need to know what exp(−βH) does to a state, and which part of the result each trial state can see.

**2. Setting and conventions**

Let H be a Hermitian Hamiltonian on a finite-dimensional space, as one has after choosing a finite set of orbitals. Its orthonormal eigenstates obey

H|n⟩ = Eₙ|n⟩, n = 0, 1, 2, …

The ground state |0⟩ is taken to be nondegenerate throughout, except in the paragraph of section 9 that treats a degenerate ground level. The excitation energies are

Dₙ = Eₙ − E₀ > 0 for n > 0.

The initial state is |I⟩ and the trial state is |T⟩. Neither needs to be normalized. The number β ≥ 0 has the unit of an inverse energy. It is called imaginary time because the evolution operator exp(−iHs/ħ) becomes exp(−βH) when the time s is replaced by −iħβ. Real evolution changes the phases of the eigenstate components, while imaginary-time evolution changes their sizes.

**3. What exp(−βH) does to a state**

Expand the initial state:

|I⟩ = Σₙ cₙ|n⟩, cₙ = ⟨n|I⟩.

Since H acts on |n⟩ as the number Eₙ, the power series of the exponential acts as exp(−βEₙ):

exp(−βH)|I⟩ = Σₙ cₙ exp(−βEₙ)|n⟩.

Multiply by exp(βE₀), which changes the length of the vector but not its direction:

exp(βE₀) exp(−βH)|I⟩ = c₀|0⟩ + Σₙ>₀ cₙ exp(−βDₙ)|n⟩. (1)

Every term in the sum decays, because every Dₙ in it is positive. If c₀ ≠ 0, the direction of the vector therefore tends to that of |0⟩. After normalization the limit is |0⟩ times the phase c₀/|c₀|, which has no physical effect.

At finite β the operator is not a projector, since a projector would remove the excited components completely. The approach can be measured. The squared length of (1) is

|c₀|² + Σₙ>₀ |cₙ|² exp(−2βDₙ) = |c₀|² (1 + q),

q = Σₙ>₀ |cₙ/c₀|² exp(−2βDₙ).

The part outside the ground state has squared length |c₀|²q. Its share of the total weight is

weight outside |0⟩ = q/(1 + q). (2)

If c₀ = 0, equation (1) has no ground-state term at any β, and the normalized state tends to the lowest level that |I⟩ does contain. This is why the initial state must not be orthogonal to the ground state.

**4. The mixed energy**

The mixed energy places the trial state on the left and the propagated state on the right:

E(β) = ⟨T|H exp(−βH)|I⟩ / ⟨T|exp(−βH)|I⟩. (3)

Insert the expansion of the propagated state into both parts:

E(β) = Σₙ Eₙ ⟨T|n⟩⟨n|I⟩ exp(−βEₙ) / Σₙ ⟨T|n⟩⟨n|I⟩ exp(−βEₙ).

Assume that both ⟨T|0⟩ and ⟨0|I⟩ are nonzero. Divide numerator and denominator by ⟨T|0⟩⟨0|I⟩ exp(−βE₀), and define

rₙ = ⟨T|n⟩⟨n|I⟩ / (⟨T|0⟩⟨0|I⟩). (4)

Then r₀ = 1 and

E(β) = [E₀ + Σₙ>₀ Eₙrₙ exp(−βDₙ)] / [1 + Σₙ>₀ rₙ exp(−βDₙ)].

Subtract E₀, written as E₀ times the denominator over the denominator. The term E₀ cancels, and in each remaining term Eₙ − E₀ = Dₙ appears:

E(β) − E₀ = y/(1 + x), (5)

x = Σₙ>₀ rₙ exp(−βDₙ), y = Σₙ>₀ Dₙrₙ exp(−βDₙ).

No approximation has been made. The formula holds at every β for which the denominator is nonzero. The lengths and phases of |T⟩ and |I⟩ cancel in rₙ, so they do not affect the energy.

**5. The rate, the prefactor and the remainder**

A level with rₙ = 0 contributes to neither x nor y. Leave such levels out. If several levels have the same excitation energy, add their rₙ and treat them as one term, which is also left out if the sum is zero. Number the remaining terms 1, 2, … in order of increasing Dₙ. For large β, x tends to zero and the first term dominates y:

E(β) − E₀ ≈ D₁r₁ exp(−βD₁). (6)

The prefactor is the gap times the overlap ratio. The gap D₁ belongs to the lowest excited level that contributes through both states. It can be larger than the distance from E₀ to the next level of H.

The neglected part can be bounded. Define

R = Σₙ>₀ |rₙ|, W = Σₙ>₀ Dₙ|rₙ|.

Since no exponential in the sums is larger than exp(−βD₁),

|x| ≤ R exp(−βD₁), |y| ≤ W exp(−βD₁).

Take β large enough that R exp(−βD₁) ≤ 1/2. Then |1 + x| ≥ 1 − |x| ≥ 1/2. Replacing y/(1 + x) by y makes the error

y/(1 + x) − y = −xy/(1 + x),

whose magnitude is at most 2|x||y| ≤ 2RW exp(−2βD₁). Keeping the first term of y alone drops the terms with n > 1. Together,

|E(β) − E₀ − D₁r₁ exp(−βD₁)| ≤ Σₙ>₁ Dₙ|rₙ| exp(−βDₙ) + 2RW exp(−2βD₁). (7)

Both terms on the right decay faster than exp(−βD₁), which proves (6).

To find the imaginary time needed for an error of magnitude ε, set |D₁r₁| exp(−βD₁) = ε and take the logarithm:

β ≈ ln(|D₁r₁|/ε)/D₁. (8)

The overlaps enter only through the logarithm. The gap enters as a divisor and also inside the logarithm, so βD₁ is not constant at fixed r₁ and ε: for r₁ = 1 and ε = 0.001, formula (8) gives βD₁ = ln 100 = 4.6 for D₁ = 0.1 and ln 1000 = 6.9 for D₁ = 1. The estimate is meant for ε small enough that (6) holds.

**6. The two-site model by hand**

The Hamiltonian is

H = −t Σσ (c†₁σc₂σ + c†₂σc₁σ) + U Σᵢ nᵢ↑nᵢ↓.

With one electron of each spin there are four basis states:

N = c†₁↑c†₂↓|vac⟩, M = c†₂↑c†₁↓|vac⟩,
P = c†₁↑c†₁↓|vac⟩, Q = c†₂↑c†₂↓|vac⟩.

A hopping term replaces one creation operator by another of the same spin in the same place, so this ordering produces no extra signs. From N, moving the up electron gives Q and moving the down electron gives P. The other states follow in the same way:

HN = HM = −t(P + Q),
HP = UP − t(N + M), HQ = UQ − t(N + M).

Form the combinations

s = (N + M)/√2, τ = (N − M)/√2,
d = (P + Q)/√2, a = (P − Q)/√2.

The hopping contributions cancel in the two differences, so Hτ = 0 and Ha = Ua. In the sums they add:

Hs = −2t d, Hd = U d − 2t s.

From here on energies are in units of t and β is in units of 1/t. For a state αs + γd with energy E, comparing the coefficients of s and d gives

−2γ = Eα, −2α + 3γ = Eγ.

Multiply the second equation by E and replace Eα by −2γ. This gives 4γ + 3Eγ = E²γ, and hence

E² − 3E − 4 = (E + 1)(E − 4) = 0.

For E = −1 the first equation gives α = 2γ, and for E = 4 it gives γ = −2α. The normalized states are

g = (2s + d)/√5 with energy −1,
h = (s − 2d)/√5 with energy 4.

The four levels are therefore −1, 0, 3 and 4, belonging to g, τ, a and h. The state τ is a spin triplet. The spin-raising operator turns N into c†₁↑c†₂↑|vac⟩ and M into c†₂↑c†₁↑|vac⟩, which is the same state with a minus sign. The two contributions cancel in N + M and add in N − M. The other three levels are singlets.

The state B has both electrons in the orbital (site 1 + site 2)/√2. Multiplying out the two creation operators gives

B = (N + M + P + Q)/2 = (s + d)/√2.

Using N = (s + τ)/√2 and M = (s − τ)/√2, the overlaps are

⟨g|N⟩ = 2/√10, ⟨τ|N⟩ = 1/√2, ⟨h|N⟩ = 1/√10,
⟨g|M⟩ = 2/√10, ⟨τ|M⟩ = −1/√2, ⟨h|M⟩ = 1/√10,
⟨g|B⟩ = 3/√10, ⟨τ|B⟩ = 0, ⟨h|B⟩ = −1/√10.

The state a overlaps with none of the three. N has weight 0.4 in the ground state, 0.5 in the triplet and 0.1 in the highest level.

**7. Four pairs of states**

Write each pair as (T,I). Equation (4) gives the ratios:

(N,N): r for τ = (1/2)/(4/10) = 5/4, r for h = (1/10)/(4/10) = 1/4.
(M,N): r for τ = −5/4, r for h = 1/4.
(B,N): r for τ = 0, r for h = (−1/10)/(6/10) = −1/6.
(B,B): r for τ = 0, r for h = (1/10)/(9/10) = 1/9.

The triplet lies 1 above the ground state and h lies 5 above it. By (6), the errors at large β are

(N,N): (5/4) exp(−β), (M,N): −(5/4) exp(−β),
(B,N): −(5/6) exp(−5β), (B,B): (5/9) exp(−5β).

This explains the opening numbers. N contains the triplet, and so does the propagated state, but B is a singlet and is orthogonal to it. With B on the left the slow component drops out of both numerator and denominator of (3). The next level of H is still only 1 away, but the mixed energy converges with the gap 5.

For (N,N) at β = 2, the triplet term (5/4) exp(−2) is 0.1692. Since the triplet gap is 1, this number enters both y and x. The contributions of h change neither at the digits shown, so

E − E₀ = 0.1692/1.1692 = 0.1447.

For (B,N) at the same β, the error is −(5/6) exp(−10) = −0.00004.

The leading term alone needs a larger β to be accurate. For (N,N) the comparison is:

β = 1: error 0.320, leading term 0.460
β = 2: error 0.145, leading term 0.169
β = 4: error 0.0224, leading term 0.0229
β = 8: error 0.00042, leading term 0.00042

The leading term is too large here because y is close to it while the denominator 1 + x exceeds 1. Positive ratios alone do not make it an overestimate, since the higher terms raise y. For T = I = g + 0.1τ + h the ratios are 0.01 for τ and 1 for h, and at β = 1 the error is 0.037 while the leading term is 0.0037.

For an error of magnitude 0.001, equation (8) gives β = ln(1250) = 7.131 for (N,N). Direct propagation gives 7.130. For (B,N) the formula gives ln(833.3)/5 = 1.345, in agreement with direct propagation. Changing the trial state shortens the required imaginary time by a factor of about five, and most of that factor comes from the gap.

A converged mixed energy does not show that the state has converged. At β = 2 the energy from (B,N) is correct to about 0.00004, while 2.2 % of the weight of the propagated state is outside the ground state. B cannot detect the triplet part of it.

**8. Signs: approach from above, from below, and poles**

For T = I the ratios are rₙ = |⟨n|I⟩|²/|⟨0|I⟩|² ≥ 0. Then x and y in (5) are not negative, and E(β) ≥ E₀ at every β. The energy also never rises. To see this, define

Z(β) = ⟨T|exp(−βH)|I⟩.

Each derivative with respect to β brings down a factor −H, so

E = −Z′/Z, dE/dβ = −Z″/Z + (Z′/Z)². (9)

For T = I, split the exponential into two equal factors and set |φ⟩ = exp(−βH/2)|I⟩. Then Z = ⟨φ|φ⟩, Z′ = −⟨φ|H|φ⟩ and Z″ = ⟨φ|H²|φ⟩. Equation (9) becomes

dE/dβ = −[⟨φ|H²|φ⟩/⟨φ|φ⟩ − (⟨φ|H|φ⟩/⟨φ|φ⟩)²].

The bracket is the energy variance in φ, which is not negative. For (N,N) at β = 1 the slope is −0.2408 and the variance is 0.2408, both in units of t².

For T ≠ I the ratios can be negative, or complex if the states are complex. The mixed energy is then no upper bound to E₀. At β = 0, formula (5) gives for (B,N)

E(0) = −1 + (−5/6)/(1 − 1/6) = −2,

which is below the ground-state energy. This does not contradict the variational principle, which concerns expectation values with the same state on both sides. For (B,B) the same formula gives −1 + (5/9)/(10/9) = −1/2, which is such an expectation value and lies above −1.

The pair (M,N) shows a stronger effect. The two states are orthogonal, so the denominator of (3) vanishes at β = 0. For small β, expand the exponential. From section 6, ⟨M|H|N⟩ = 0 and ⟨M|H²|N⟩ is the scalar product of HM with HN, which is 2. Hence

⟨M|exp(−βH)|N⟩ ≈ β²/2 · 2 = β²,
⟨M|H exp(−βH)|N⟩ ≈ −β · 2 = −2β,

and E(β) ≈ −2/β. The energy comes up from minus infinity. It is −3.50 at β = 0.5 and −1.0234 at β = 4, and it converges to −1 because both M and N overlap with the ground state. Orthogonality of T and I to each other is therefore no obstacle at large β.

The denominator can also vanish at a finite β. Take T = g − 2τ and I = g + 2τ. Then r for τ is −4, and 1 + x = 1 − 4 exp(−β) vanishes at β = ln 4 = 1.386. The mixed energy has a pole there, since y = −4 exp(−β) = −1 at that point. Equation (6) remains correct for large β, but at small β the energy can be far from E₀ on either side.

**9. Where the statement fails or changes**

Both overlaps are needed. If I is the triplet τ, the propagated state stays in the triplet and the mixed energy with N is 0 at every β. If T is the triplet and I is N, the propagated state does tend to the ground state, but the trial state cannot see it, and the mixed energy is again 0. In both arrangements the result is a true level of H, so a steady value alone does not prove that the ground state has been reached. These statements hold in exact arithmetic. In floating point a rounding error can give the missing overlap a tiny nonzero value, whose relative weight grows as exp(β) in this model. In double precision the estimate can therefore leave 0 near β = 30 to 40.

If the ground level is degenerate, let P₀ be the projector onto all states with energy E₀. The argument of section 3 then gives

exp(βE₀) exp(−βH)|I⟩ → P₀|I⟩.

The limit is the component of |I⟩ in the ground level, so it depends on the initial state. The mixed energy tends to E₀ if ⟨T|P₀|I⟩ ≠ 0, and this number replaces ⟨T|0⟩⟨0|I⟩ in (4). Here it is not enough that T and I each have a component in the ground level, because the two components may be orthogonal.

The derivation also uses a positive smallest gap. For a system with a continuum of levels starting at E₀, there is no D₁ and the bound (7) does not apply. Only the projection error is treated here. Other errors of a Monte Carlo calculation, such as statistical noise, a finite time step or a constraint imposed on the sampling, are not.

**10. Why the energy is special**

At large β the propagated state is proportional to |0⟩. For any observable O, the mixed estimate therefore tends to

⟨T|O exp(−βH)|I⟩ / ⟨T|exp(−βH)|I⟩ → ⟨T|O|0⟩/⟨T|0⟩. (10)

For O = H this is E₀, because H|0⟩ = E₀|0⟩. If |0⟩ is not an eigenstate of O, the limit depends on T and in general differs from ⟨0|O|0⟩.

Take O to be the double occupancy summed over both sites. It leaves d unchanged and gives zero on s. In the ground state g = (2s + d)/√5 its expectation value is 1/5. With B as trial state, Og = d/√5 and ⟨B|d⟩ = 1/√2, so the mixed value is

(1/√10)/(3/√10) = 1/3.

More projection does not remove this difference, because it comes from the trial state and not from excited components in the propagated state.

The bias disappears at large β if both sides are projected, with exp(−βH) acting on T as well as on I. Both sides of O then tend to the ground state. For the energy this brings nothing new except a longer projection, because H commutes with the exponential:

exp(−βH) H exp(−βH) = H exp(−2βH).

Projecting both sides for β gives the mixed energy at 2β. For N projected on both sides for β = 2, the energy is −0.9776, the same as the (N,N) mixed energy at β = 4. Its error relative to −1 is 0.0224, close to the weight 0.0224 outside the ground state found from (2) at β = 2. The two nearly agree because almost all of that weight is in the triplet, whose excitation energy is 1.

The numerical check compares these formulas with direct matrix exponentials. It also tests (5), (6) and (7) on a complex Hamiltonian with eight levels.

Calculated quantities

```
Two-site Hubbard model: t = 1.0, U = 3.0 t
levels (t): -1.000000 0.000000 3.000000 4.000000
S^2 of level at 0 (hbar^2): 2.0000
squared overlaps of N with the levels: 0.4000 0.5000 0.0000 0.1000
squared overlaps of M with the levels: 0.4000 0.5000 0.0000 0.1000
squared overlaps of B with the levels: 0.9000 0.0000 0.0000 0.1000
Pairs are (T,I); r listed for the levels above the ground state
(N,N) r: 1.250000 0.000000 0.250000
  gap (t): 1.0000, measured decay rate (t): 0.9997
  prefactor D*r (t): 1.250000, measured (t): 1.249990
  beta for error 0.001 t (1/t): formula 7.1309, direct 7.1299
(M,N) r: -1.250000 0.000000 0.250000
  gap (t): 1.0000, measured decay rate (t): 1.0003
  prefactor D*r (t): -1.250000, measured (t): -1.250010
  beta for error 0.001 t (1/t): formula 7.1309, direct 7.1319
(B,N) r: 0.000000 0.000000 -0.166667
  gap (t): 5.0000, measured decay rate (t): 5.0002
  prefactor D*r (t): -0.833333, measured (t): -0.833334
  beta for error 0.001 t (1/t): formula 1.3451, direct 1.3451
(B,B) r: 0.000000 0.000000 0.111111
  gap (t): 5.0000, measured decay rate (t): 4.9999
  prefactor D*r (t): 0.555556, measured (t): 0.555555
  beta for error 0.001 t (1/t): formula 1.2640, direct 1.2640
Mixed energy at beta = 0 (t): (N,N) 0.0000, (B,N) -2.0000, (B,B) -0.5000
Overlap <M|N> at beta = 0: 0.0000
beta (1/t) | mixed energy (t): (N,N) (M,N) (B,N) (B,B)
0.5 | -0.516064 -3.498713 -1.069353 -0.954809
1.0 | -0.679603 -1.833144 -1.005621 -0.996259
2.0 | -0.855261 -1.203543 -1.000038 -0.999975
4.0 | -0.977618 -1.023431 -1.000000 -1.000000
8.0 | -0.999581 -1.000420 -1.000000 -1.000000
beta (1/t) | (N,N) error (t): direct, leading term
1.0 | 0.320397 0.459849
2.0 | 0.144739 0.169169
4.0 | 0.022382 0.022895
8.0 | 0.000419 0.000419
beta (1/t) | weight of projected N outside the ground state
0.0 | 0.600000
1.0 | 0.144700
2.0 | 0.022382
4.0 | 0.000419
(N,N) at beta = 1/t: slope (t^2) -0.240794, variance (t^2) 0.240794
N projected on both sides for 2/t: energy (t) -0.977618
Energy at beta = 5/t (t): triplet as I 0.0000, triplet as T 0.0000
T = g - 2 trip, I = g + 2 trip: zero denominator at beta (1/t) 1.386294
Double occupancy, both sites: ground state 0.200000, mixed (B,N) 0.333333
```
